**Plasma edge and damping in a metal with bound d electrons**

The program studies ε(E) = 1 + χ_d(E + iη) − Ω_p²/[E(E + iγ)], where Ω_p is the free-electron plasma energy, χ_d the d-electron susceptibility, η the edge broadening and γ the free-electron damping. The d absorption is a plateau of height S between an onset E₁ and a cutoff E₂, and the two model metals differ only in E₁. It asserts that the two-level polarisability agrees with a time propagation, that the closed form of χ_d agrees with quadrature, and that the integrated absorption gives the expected oscillator strength. It also compares the undamped plasma mode with an eigenvalue of coupled oscillators, the first-order width with a complex zero at weak damping, and the reflectance with an integrated wave equation. For an onset of 4.0 eV the output shows the plasma energy falling from 8.95 eV to 4.67 eV by static screening and to 3.81 eV with the full χ_d; S was chosen to place the edge there. For an onset of 2.4 eV, Re ε crosses zero at 4.72 eV, inside the d absorption, and the loss maximum below 12 eV drops from 2.19 to 0.39. The reflectance at 3.0 eV is 0.96 for the high onset and 0.64 for the low one.

## Program and output

```python
"""
Result under test: bound d electrons lower the plasma energy of a metal to the
zero of
    eps(E) = 1 + chi_d(E + i*eta) - Wp^2 / (E*(E + i*gamma)),
    chi_d(z) = (S/pi) * ln[(E2^2 - z^2) / (E1^2 - z^2)],
and a d absorption onset E1 far below that zero destroys the sharp mode.
Symbols (energies in eV): Wp free-electron plasma energy, S height of the
d absorption plateau, E1 its onset, E2 its upper cutoff, eta edge broadening,
gamma free-electron damping. The two model metals differ only in E1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

LATTICE = 4.1e-10
S, E2, ETA, GAMMA = 2.6, 20.0, 0.1, 0.05
HIGH, LOW = 4.0, 2.4
density = 4 / LATTICE**3
WP = const.hbar * np.sqrt(density * const.e**2
                          / (const.epsilon_0 * const.m_e)) / const.e


def chi_d(z, onset, height=S):
    z = np.asarray(z, dtype=complex)
    return height / np.pi * (np.log(E2**2 - z**2) - np.log(onset**2 - z**2))


def eps(E, onset, height=S, eta=ETA, gamma=GAMMA):
    return 1 + chi_d(E + 1j * eta, onset, height) - WP**2 / (E * (E + 1j * gamma))


def crossing(onset, low, high, **kw):
    return brentq(lambda E: float(eps(E, onset, **kw).real), low, high)


def slope(E, onset, **kw):
    h = 1e-5
    return float((eps(E + h, onset, **kw) - eps(E - h, onset, **kw)).real / (2 * h))


def first_order_width(E, onset, **kw):
    return 2 * float(eps(E, onset, **kw).imag) / slope(E, onset, **kw)


def complex_zero(start, onset, **kw):
    z, h = complex(start), 1e-5
    for _ in range(60):
        derivative = (eps(z + h, onset, **kw) - eps(z - h, onset, **kw)) / (2 * h)
        step = complex(eps(z, onset, **kw) / derivative)
        z -= step
        if abs(step) < 1e-11:
            break
    assert abs(eps(z, onset, **kw)) < 1e-7
    return z


def reflectance(permittivity):
    n = np.sqrt(complex(permittivity))
    return abs((1 - n) / (1 + n))**2


# Polarisability of one transition: propagate a driven two-level system whose
# field grows as exp(eta*t), and compare with the perturbation formula.
gap, drive, field = 4.0, 3.8, 1e-3
alpha = 2 * gap / (gap**2 - (drive + 1j * ETA)**2)


def driven_dipole(wave):
    def rhs(t, c):
        f = field * np.exp(ETA * t) * wave(drive * t)
        return [1j * f * c[1], -1j * gap * c[1] + 1j * f * c[0]]
    out = solve_ivp(rhs, (-120, 0), np.array([1, 0], dtype=complex),
                    method="DOP853", rtol=1e-9, atol=1e-12)
    c = out.y[:, -1]
    return 2 * (np.conj(c[0]) * c[1]).real / field


# Tolerance covers the finite field and the finite starting time.
assert abs(driven_dipole(np.cos) - alpha.real) < 1e-3 * abs(alpha)
assert abs(driven_dipole(np.sin) + alpha.imag) < 1e-3 * abs(alpha)

# Closed susceptibility against direct summation over transitions.
for onset in (HIGH, LOW):
    for E in (0.5, 3.0, 3.8, 6.0, 9.0):
        z = E + 1j * ETA

        def kernel(x):
            return 2 / np.pi * x * S / (x**2 - z**2)
        pts = [E] if onset < E < E2 else None
        re = quad(lambda x: kernel(x).real, onset, E2, points=pts, limit=300)[0]
        im = quad(lambda x: kernel(x).imag, onset, E2, points=pts, limit=300)[0]
        assert abs(re + 1j * im - chi_d(z, onset)) < 1e-6

# Oscillator strength from the integrated absorption of the broadened model.
strength = {}
for onset in (HIGH, LOW):
    strength[onset] = S / np.pi * (E2**2 - onset**2)
    edges = [0, onset, 10, E2, 30, np.inf]
    area = sum(quad(lambda x: x * float(chi_d(x + 1j * ETA, onset).imag),
                    a, b, limit=300)[0] for a, b in zip(edges[:-1], edges[1:]))
    assert abs(2 / np.pi * area / strength[onset] - 1) < 1e-4
    assert strength[onset] / WP**2 < 10

# Undamped plasma mode: eigenvalue of oscillators coupled by depolarisation.
count = 800
width = (E2 - HIGH) / count
levels = HIGH + (np.arange(count) + 0.5) * width
couplings = np.concatenate(([WP], np.sqrt(2 / np.pi * S * levels * width)))
matrix = np.diag(np.concatenate(([0.0], levels**2))) + np.outer(couplings, couplings)
mode_matrix = np.sqrt(np.linalg.eigvalsh(matrix)[0])
mode_sharp = brentq(lambda E: 1 - WP**2 / E**2 + S / np.pi
                    * np.log((E2**2 - E**2) / (HIGH**2 - E**2)), 3.0, 3.9999)
assert abs(mode_matrix - mode_sharp) < 5e-4

# Broadened crossings; exactly one upward crossing below 12 eV in each metal.
E_high = crossing(HIGH, 3.0, 3.97)
E_low = crossing(LOW, 3.0, 8.0)
grid = np.linspace(0.5, 12, 11501)
for onset in (HIGH, LOW):
    sign = eps(grid, onset).real > 0
    assert np.sum(~sign[:-1] & sign[1:]) == 1
assert abs(E_high - 3.8) < 0.05
chi_static = float(chi_d(0, HIGH).real)
E_static = WP / np.sqrt(1 + chi_static)
assert E_static > HIGH > E_high and E_low > LOW

# First-order width against the complex zero, in its range of validity.
weak = dict(eta=ETA / 10, gamma=GAMMA / 10)
E_weak = crossing(HIGH, 3.0, 3.97, **weak)
width_weak = first_order_width(E_weak, HIGH, **weak)
zero_weak = complex_zero(E_weak - 0.5j * width_weak, HIGH, **weak)
assert abs(width_weak / (-2 * zero_weak.imag) - 1) < 0.02
width_high = first_order_width(E_high, HIGH)
width_low = first_order_width(E_low, LOW)
zero_high = complex_zero(E_high - 0.5j * width_high, HIGH)
assert width_low > E_low and -2 * zero_high.imag < 0.1 * E_high

# Formal zero just below a perfectly sharp low onset.


def sharp_edge(u):
    g = np.exp(u)
    E = LOW - g
    return 1 - WP**2 / E**2 + S / np.pi * (
        np.log(E2**2 - E**2) - np.log(g * (2 * LOW - g)))


formal_gap = np.exp(brentq(sharp_edge, -40, 0))
gap_formula = ((E2**2 - LOW**2) / (2 * LOW)
               * np.exp(-np.pi / S * (WP**2 / LOW**2 - 1)))
assert abs(gap_formula / formal_gap - 1) < 0.01 and formal_gap < ETA / 100

# Loss maximum between 0.5 and 12 eV as the onset alone is lowered.
scan = []
for onset in (4.0, 3.6, 3.2, 2.8, 2.4):
    loss = (-1 / eps(grid, onset)).imag
    best = int(np.argmax(loss))
    scan.append((onset, grid[best], loss[best]))
    if onset <= 3.2:
        assert abs(loss[best] * S - 1) < 0.05
assert scan[0][2] > 3 * scan[-1][2]

# Reflectance formula against integration of the wave equation in a thick metal.
for onset in (HIGH, LOW):
    value = complex(eps(3.0, onset))
    wave = solve_ivp(lambda x, y: [y[1], -value * y[0]], (8, 0),
                     np.array([0, 1], dtype=complex), rtol=1e-9, atol=1e-12)
    q = wave.y[1, -1] / (1j * wave.y[0, -1])
    assert abs(abs((1 - q) / (1 + q))**2 - reflectance(value)) < 1e-5
R = {(o, E): reflectance(eps(E, o)) for o in (HIGH, LOW) for E in (2.0, 3.0, 3.8)}
eps_low3 = complex(eps(3.0, LOW))
drude_imag = float((-WP**2 / (3.0 * (3.0 + 1j * GAMMA))).imag)
R_control = reflectance(eps_low3.real + 1j * drude_imag)
assert R[HIGH, 3.0] - R[LOW, 3.0] > 0.2 and R[LOW, 2.0] > 0.85
assert R_control > 0.9

print(f"lattice constant, both metals: {LATTICE * 1e10:.1f} angstrom")
print(f"s-electron density: {density:.3e} m^-3")
print(f"free-electron plasma energy Wp: {WP:.3f} eV")
print(f"plateau height S: {S:.1f} (no unit); cutoff E2: {E2:.1f} eV")
print(f"edge broadening eta: {ETA:.2f} eV; free damping gamma: {GAMMA:.2f} eV")
print(f"onsets, high and low: {HIGH:.1f} and {LOW:.1f} eV")
for name, o in (("high", HIGH), ("low", LOW)):
    print(f"effective d electrons per atom, {name} onset: {strength[o] / WP**2:.2f}")
print(f"static chi_d, high onset: {chi_static:.3f}")
print(f"statically screened plasma energy, high onset: {E_static:.3f} eV")
print(f"Re chi_d at the crossing, high onset: "
      f"{float(chi_d(E_high + 1j * ETA, HIGH).real):.3f}")
print(f"crossing Re eps = 0, high onset: {E_high:.3f} eV")
print(f"undamped sharp-edge mode, from eps = 0: {mode_sharp:.4f} eV")
print(f"undamped sharp-edge mode, from matrix: {mode_matrix:.4f} eV")
for height in (2.4, 2.8):
    print(f"crossing, high onset, if S = {height:.1f}: "
          f"{crossing(HIGH, 3.0, 3.97, height=height):.3f} eV")
print(f"Re eps at Wp, high onset: {float(eps(WP, HIGH).real):.3f}")
print(f"crossing Re eps = 0, low onset: {E_low:.3f} eV")
for name, o, E in (("high", HIGH, E_high), ("low", LOW, E_low)):
    total = float(eps(E, o).imag)
    bound = float(chi_d(E + 1j * ETA, o).imag)
    print(f"Im eps at crossing, {name} onset: {total:.3f}, of which d: {bound:.3f}")
    print(f"d Re eps/dE at crossing, {name} onset: {slope(E, o):.3f} per eV")
print(f"first-order width, high onset: {width_high:.3f} eV")
print(f"complex zero, high onset: {zero_high.real:.3f} eV, "
      f"full width {-2 * zero_high.imag:.3f} eV")
print(f"first-order width, low onset (expansion invalid): {width_low:.2f} eV")
print(f"formal sharp-edge zero lies below low onset by: {formal_gap:.2e} eV")
for onset, position, peak in scan:
    print(f"onset {onset:.1f} eV: loss maximum {peak:.3f} at {position:.2f} eV")
print(f"1/S: {1 / S:.3f}")
for E in (2.0, 3.0, 3.8):
    print(f"reflectance at {E:.1f} eV, high / low onset: "
          f"{R[HIGH, E]:.3f} / {R[LOW, E]:.3f}")
print(f"eps at 3.0 eV, low onset: {eps_low3.real:.3f} + {eps_low3.imag:.3f} i")
print(f"reflectance at 3.0 eV, low onset, d absorption removed: {R_control:.3f}")
print("no test failed")
```

Output:

```
lattice constant, both metals: 4.1 angstrom
s-electron density: 5.804e+28 m^-3
free-electron plasma energy Wp: 8.946 eV
plateau height S: 2.6 (no unit); cutoff E2: 20.0 eV
edge broadening eta: 0.10 eV; free damping gamma: 0.05 eV
onsets, high and low: 4.0 and 2.4 eV
effective d electrons per atom, high onset: 3.97
effective d electrons per atom, low onset: 4.08
static chi_d, high onset: 2.664
statically screened plasma energy, high onset: 4.673 eV
Re chi_d at the crossing, high onset: 4.506
crossing Re eps = 0, high onset: 3.812 eV
undamped sharp-edge mode, from eps = 0: 3.7974 eV
undamped sharp-edge mode, from matrix: 3.7974 eV
crossing, high onset, if S = 2.4: 3.868 eV
crossing, high onset, if S = 2.8: 3.756 eV
Re eps at Wp, high onset: 1.331
crossing Re eps = 0, low onset: 4.722 eV
Im eps at crossing, high onset: 0.464, of which d: 0.392
d Re eps/dE at crossing, high onset: 6.197 per eV
Im eps at crossing, low onset: 2.589, of which d: 2.551
d Re eps/dE at crossing, low onset: 1.027 per eV
first-order width, high onset: 0.150 eV
complex zero, high onset: 3.798 eV, full width 0.136 eV
first-order width, low onset (expansion invalid): 5.04 eV
formal sharp-edge zero lies below low onset by: 1.41e-05 eV
onset 4.0 eV: loss maximum 2.193 at 3.80 eV
onset 3.6 eV: loss maximum 0.975 at 3.54 eV
onset 3.2 eV: loss maximum 0.390 at 4.42 eV
onset 2.8 eV: loss maximum 0.387 at 4.61 eV
onset 2.4 eV: loss maximum 0.386 at 4.73 eV
1/S: 0.385
reflectance at 2.0 eV, high / low onset: 0.985 / 0.977
reflectance at 3.0 eV, high / low onset: 0.964 / 0.641
reflectance at 3.8 eV, high / low onset: 0.251 / 0.384
eps at 3.0 eV, low onset: -3.934 + 2.595 i
reflectance at 3.0 eV, low onset, d absorption removed: 0.970
no test failed
```
